# Conformer free energies by a shifted sum of exponentials: test program

```python
# Result under test: for N conformers with free energies G_i (kJ/mol),
#   F = -kT ln sum_i exp(-G_i/kT) = G_m - kT ln(1 + r),
#   r = sum over i != m of exp(-(G_i - G_m)/kT),   G_m = lowest G_i,
# which cannot overflow and obeys kT ln d <= G_m - F <= kT ln N,
# where d conformers share the lowest value. kT is the molar thermal energy.
# Example: 27 rigid rotamers of 2-aminoethanol, RHF/6-31G energies.
import itertools
from fractions import Fraction
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, lib

lib.num_threads(1)
mp.mp.dps = 50
KJ_PER_HARTREE = const.physical_constants["Hartree energy"][0] * const.N_A / 1000
R_KJ = const.R / 1000


def ensemble_shift(energies, kT):
    """Return the lowest energy and F minus that energy."""
    energies = np.asarray(energies, dtype=float)
    lowest = int(np.argmin(energies))
    others = np.delete(energies, lowest)
    r = np.exp(-(others - energies[lowest]) / kT).sum()
    return energies[lowest], -kT * np.log1p(r)


def one_pass_shift(energies, kT):
    """Same result, reading the energies one at a time."""
    stream = iter(energies)
    lowest, r = next(stream), 0.0
    for g in stream:
        if g >= lowest:
            r += np.exp(-(g - lowest) / kT)
        else:
            r = (r + 1.0) * np.exp(-(lowest - g) / kT)
            lowest = g
    return lowest, -kT * np.log1p(r)


def defining_sum(energies, kT):
    """Unshifted definition of F in high-precision arithmetic."""
    beta = 1 / mp.mpf(float(kT))
    return -mp.log(mp.fsum(mp.exp(-mp.mpf(float(g)) * beta)
                           for g in energies)) / beta


def reference_shift(energies, kT):
    return float(defining_sum(energies, kT) - mp.mpf(float(min(energies))))


# ---------- molecular geometry and energies ----------
TETRA = np.arccos(-1 / 3)
BOND = {"CC": 1.52, "CO": 1.43, "CN": 1.47, "CH": 1.09, "OH": 0.96, "NH": 1.01}


def place(a, b, c, length, dihedral_deg):
    """Atom bonded to c, tetrahedral angle to b, given dihedral to a."""
    phi = np.radians(dihedral_deg)
    axis = (c - b) / np.linalg.norm(c - b)
    normal = np.cross(b - a, axis)
    normal /= np.linalg.norm(normal)
    side = np.cross(normal, axis)
    return c + length * (-np.cos(TETRA) * axis + np.sin(TETRA)
                         * (np.cos(phi) * side + np.sin(phi) * normal))


def rotamer_energy(torsions):
    """RHF/6-31G energy in hartree; torsions HOCC, OCCN, CCN-lone pair."""
    hocc, occn, lone = torsions
    c1 = np.zeros(3)
    c2 = np.array([BOND["CC"], 0.0, 0.0])
    o = BOND["CO"] * np.array([np.cos(TETRA), np.sin(TETRA), 0.0])
    n = place(o, c1, c2, BOND["CN"], occn)
    atoms = [("C", c1), ("C", c2), ("O", o), ("N", n),
             ("H", place(c2, c1, o, BOND["OH"], hocc))]
    for turn in (120, -120):
        atoms.append(("H", place(o, c1, c2, BOND["CH"], occn + turn)))
        atoms.append(("H", place(n, c2, c1, BOND["CH"], occn + turn)))
        atoms.append(("H", place(c1, c2, n, BOND["NH"], lone + turn)))
    mol = gto.M(atom=[(s, tuple(x)) for s, x in atoms], basis="6-31g", verbose=0)
    solver = scf.RHF(mol)
    solver.conv_tol = 1e-10
    energy = solver.kernel()
    assert solver.converged
    return energy


def mirror(torsions):
    return tuple((360 - t) % 360 for t in torsions)


states = list(itertools.product((60, 180, 300), repeat=3))
unique = {}
for state in states:
    key = min(state, mirror(state))
    if key not in unique:
        unique[key] = rotamer_energy(key)
sample = (60, 60, 180)
mirror_error = abs(rotamer_energy(mirror(sample)) - unique[min(sample, mirror(sample))])
assert mirror_error < 1e-7
hartree = np.array([unique[min(s, mirror(s))] for s in states])
G = hartree * KJ_PER_HARTREE
N = len(G)
assert N == 27 and len(unique) == 14

# ---------- example at the working temperature ----------
T = 400.0
kT = R_KJ * T
G_low, shift = ensemble_shift(G, kT)
relative = G - G_low
d = int(np.sum(relative == 0))
exact_shift = reference_shift(G, kT)
assert abs(shift - exact_shift) < 1e-11
assert abs(one_pass_shift(G, kT)[1] - exact_shift) < 1e-11
assert one_pass_shift(G[::-1], kT)[0] == G_low
assert kT * np.log(d) - 1e-12 <= -exact_shift <= kT * np.log(N)
# nearby total energies subtract without rounding
assert all(Fraction(float(g)) - Fraction(float(G_low)) == Fraction(float(g - G_low))
           for g in G)

# direct double-precision evaluation fails in both directions
with np.errstate(over="ignore", divide="ignore"):
    naive_total = -kT * np.log(np.exp(-G / kT).sum())
    raised = relative + 3000.0
    naive_raised = -kT * np.log(np.exp(-raised / kT).sum())
assert naive_total == -np.inf and naive_raised == np.inf
assert abs(ensemble_shift(raised, kT)[1] - reference_shift(raised, kT)) < 1e-11

# populations from the derivative of the defining sum
populations = np.exp(-(relative - shift) / kT)
step = mp.mpf("1e-8")
beta = 1 / mp.mpf(float(kT))
for i in range(N):
    values = []
    for sign in (1, -1):
        moved = [mp.mpf(float(g)) for g in relative]
        moved[i] += sign * step
        values.append(-mp.log(mp.fsum(mp.exp(-g * beta) for g in moved)) / beta)
    assert abs(float((values[0] - values[1]) / (2 * step)) - populations[i]) < 1e-10
mean_cost = float(populations @ relative)
entropy_gain = float(-kT * populations @ np.log(populations))
assert abs(entropy_gain - mean_cost + exact_shift) < 1e-10

# errors in the energies never grow in F
rng = np.random.default_rng(7)
delta = 2.0
F_base = defining_sum(relative, kT)
changes = [abs(float(defining_sum(relative + rng.uniform(-delta, delta, N), kT)
                     - F_base)) for _ in range(200)]
assert max(changes) <= delta

# energy window
window = 10.0
kept = relative[relative <= window]
dropped = N - len(kept)
assert dropped > 0
window_error = reference_shift(kept, kT) - reference_shift(relative, kT)
window_bound = kT * np.log1p(dropped * np.exp(-window / kT))
assert 0 < window_error <= window_bound

# ---------- random ensembles, equal energies, large gap ----------
worst = 0.0
for _ in range(200):
    size = int(rng.integers(2, 31))
    test = rng.uniform(-1e5, 1e5) + rng.uniform(0, rng.uniform(1, 100), size)
    exact = reference_shift(test, kT)
    assert 0 < -exact <= kT * np.log(size)
    for method in (ensemble_shift, one_pass_shift):
        worst = max(worst, abs(method(test, kT)[1] / exact - 1))
assert worst < 1e-11
equal = np.full(N, -5.0e5)
assert abs(reference_shift(equal, kT) + kT * np.log(N)) < 1e-11
assert abs(ensemble_shift(equal, kT)[1] + kT * np.log(N)) < 1e-11
gap = 150.0
gap_plain = -kT * np.log(1.0 + np.exp(-gap / kT))
gap_log1p = ensemble_shift([0.0, gap], kT)[1]
gap_exact = reference_shift([0.0, gap], kT)
assert gap_plain == 0 and abs(gap_log1p / gap_exact - 1) < 1e-12

# ---------- model torsion: wells add up to the full integral ----------
V1, V3 = 4.0, 12.0


def torsion(phi):
    return V1 / 2 * (1 + np.cos(phi)) + V3 / 2 * (1 + np.cos(3 * phi))


circle = np.linspace(0, 2 * np.pi, 3600, endpoint=False)
F_circle = -kT * np.log(np.mean(np.exp(-torsion(circle) / kT)))
well_G, well_bottom = [], []
for k in range(3):
    left, right = 2 * np.pi * k / 3, 2 * np.pi * (k + 1) / 3
    area = quad(lambda x: np.exp(-torsion(x) / kT), left, right, epsabs=1e-12)[0]
    well_G.append(-kT * np.log(area / (2 * np.pi)))
    well_bottom.append(minimize_scalar(torsion, bounds=(left, right), method="bounded",
                                       options={"xatol": 1e-10}).fun)
well_low, well_shift = ensemble_shift(well_G, kT)
assert abs(well_low + well_shift - F_circle) < 1e-9
bottom_shift = ensemble_shift(well_bottom, kT)[1]

# ---------- printed numbers ----------
print("2-aminoethanol, rigid rotamers, RHF/6-31G")
print("bond lengths (angstrom):", ", ".join(f"{b} {x:.2f}" for b, x in BOND.items()))
print(f"all bond angles: {np.degrees(TETRA):.2f} degrees")
print(f"rotamers N = {N}, symmetry-distinct = {len(unique)}, lowest shared by d = {d}")
print(f"mirror-image energy difference: {mirror_error:.1e} hartree")
print(f"lowest total energy: {hartree.min():.6f} hartree = {G_low:.2f} kJ/mol")
print(f"temperature: {T:.0f} K, kT = {kT:.4f} kJ/mol")
print("HOCC OCCN CCN-lp (deg) | copies | rel. energy (kJ/mol) | population per copy")
for key in sorted(unique, key=unique.get):
    i = states.index(key)
    copies = 1 if key == mirror(key) else 2
    print(f"{key[0]:4d} {key[1]:4d} {key[2]:4d} | {copies} | "
          f"{relative[i]:7.3f} | {populations[i]:.5f}")
print(f"largest exponent -G/kT in direct sum: {-G_low / kT:.1f}")
print(f"overflow limit of exponent: {np.log(np.finfo(float).max):.2f}")
print(f"direct sum, total energies: F = {naive_total} kJ/mol")
print(f"direct sum, energies raised by 3000 kJ/mol: F = {naive_raised} kJ/mol")
print(f"r = {np.expm1(-shift / kT):.5f}, 1 + r = {np.exp(-shift / kT):.5f}")
print(f"F - G_m, shifted formula: {shift:.6f} kJ/mol = {shift / KJ_PER_HARTREE:.4e} hartree")
print(f"F - G_m, high-precision defining sum: {exact_shift:.6f} kJ/mol")
print(f"ensemble free energy F: {G_low + shift:.2f} kJ/mol")
print(f"lower bound kT ln d = {kT * np.log(d):.4f} kJ/mol")
print(f"upper bound kT ln N = {kT * np.log(N):.4f} kJ/mol")
print(f"mixing entropy gain: {entropy_gain:.4f} kJ/mol")
print(f"mean energy cost: {mean_cost:.4f} kJ/mol")
for other_T in (300.0, 500.0):
    other_shift = ensemble_shift(G, R_KJ * other_T)[1]
    print(f"at {other_T:.0f} K: F - G_m = {other_shift:.4f} kJ/mol, "
          f"1 + r = {np.exp(-other_shift / (R_KJ * other_T)):.4f}")
print(f"energy errors up to {delta:.1f} kJ/mol: largest change of F in 200 trials "
      f"{max(changes):.3f} kJ/mol")
print(f"window {window:.0f} kJ/mol: dropped {dropped}, error {window_error:.4f}, "
      f"bound {window_bound:.4f} kJ/mol")
print(f"random ensembles: worst relative error of shift {worst:.1e}")
print(f"two conformers, gap {gap:.0f} kJ/mol: log(1+r) gives {abs(gap_plain):.1f}, "
      f"log1p gives {gap_log1p:.4e} kJ/mol")
print(f"model torsion V1 = {V1:.0f}, V3 = {V3:.0f} kJ/mol: F = {F_circle:.5f} kJ/mol")
print("well free energies (kJ/mol):", ", ".join(f"{g:.5f}" for g in well_G))
print("well-bottom energies (kJ/mol):", ", ".join(f"{abs(g):.5f}" for g in well_bottom))
print(f"shift from well free energies {well_shift:.5f}, "
      f"from well bottoms {bottom_shift:.5f} kJ/mol")
print("ALL CHECKS PASSED")
```

Running it gives:

```
2-aminoethanol, rigid rotamers, RHF/6-31G
bond lengths (angstrom): CC 1.52, CO 1.43, CN 1.47, CH 1.09, OH 0.96, NH 1.01
all bond angles: 109.47 degrees
rotamers N = 27, symmetry-distinct = 14, lowest shared by d = 2
mirror-image energy difference: 5.7e-14 hartree
lowest total energy: -209.006795 hartree = -548747.26 kJ/mol
temperature: 400 K, kT = 3.3258 kJ/mol
HOCC OCCN CCN-lp (deg) | copies | rel. energy (kJ/mol) | population per copy
 180   60   60 | 2 |   0.000 | 0.18811
  60  300   60 | 2 |   0.253 | 0.17433
 180   60  180 | 2 |   3.522 | 0.06523
 180  180   60 | 2 |   6.640 | 0.02554
  60   60   60 | 2 |   8.732 | 0.01362
 180  180  180 | 1 |   9.831 | 0.00979
  60   60  180 | 2 |   9.877 | 0.00965
  60  180   60 | 2 |  10.704 | 0.00753
  60  180  300 | 2 |  11.398 | 0.00611
  60  180  180 | 2 |  14.525 | 0.00239
  60  300  300 | 2 |  14.846 | 0.00217
  60  300  180 | 2 |  22.060 | 0.00025
  60   60  300 | 2 |  24.759 | 0.00011
 180   60  300 | 2 |  26.037 | 0.00007
largest exponent -G/kT in direct sum: 164997.8
overflow limit of exponent: 709.78
direct sum, total energies: F = -inf kJ/mol
direct sum, energies raised by 3000 kJ/mol: F = inf kJ/mol
r = 4.31617, 1 + r = 5.31617
F - G_m, shifted formula: -5.556565 kJ/mol = -2.1164e-03 hartree
F - G_m, high-precision defining sum: -5.556565 kJ/mol
ensemble free energy F: -548752.82 kJ/mol
lower bound kT ln d = 2.3053 kJ/mol
upper bound kT ln N = 10.9612 kJ/mol
mixing entropy gain: 7.4226 kJ/mol
mean energy cost: 1.8660 kJ/mol
at 300 K: F - G_m = -3.8128 kJ/mol, 1 + r = 4.6116
at 500 K: F - G_m = -7.5079 kJ/mol, 1 + r = 6.0859
energy errors up to 2.0 kJ/mol: largest change of F in 200 trials 1.154 kJ/mol
window 10 kJ/mol: dropped 14, error 0.1262, bound 1.7496 kJ/mol
random ensembles: worst relative error of shift 6.7e-16
two conformers, gap 150 kJ/mol: log(1+r) gives 0.0, log1p gives -8.5958e-20 kJ/mol
model torsion V1 = 4, V3 = 12 kJ/mol: F = 5.39035 kJ/mol
well free energies (kJ/mol): 10.26861, 7.44782, 10.26861
well-bottom energies (kJ/mol): 2.97169, 0.00000, 2.97169
shift from well free energies -2.05747, from well bottoms -1.98871 kJ/mol
ALL CHECKS PASSED
```
